# Why lattice dressing suppresses coherent tunnelling between two defect states

Take two electron traps in an oxide, level in energy and joined by an electronic coupling $V=3$ meV. If the lattice is ignored, the electron oscillates between them with period $h/2V\approx0.69$ ps. For the strongly relaxing traps treated below, the lattice makes that period about 161 ns at 300 K, and the oscillation is damped within a few periods. The neglected lattice is thus an error of more than five orders of magnitude in the period, and it also hides how easily a small energy mismatch stops the oscillation.

The reason is that each trap position of the electron has its own lattice arrangement. A coherent transfer must carry the lattice from one arrangement to the other without leaving a trace in the phonons, and the amplitude for this is small. Several separate contributions enter, and they are taken one at a time.

## 1. What counts as a shift

The states $|1\rangle$ and $|2\rangle$ share one electron. The phonons are harmonic, with energies $E_q=\hbar\omega_q$. The charge displaces them linearly without changing their frequencies, and $V$ does not depend on the lattice coordinates:

$$H=\sum_i\varepsilon_i|i\rangle\langle i|+V(|1\rangle\langle2|+|2\rangle\langle1|)+\sum_qE_qb_q^\dagger b_q+\sum_{i,q}E_qg_{iq}|i\rangle\langle i|(b_q+b_q^\dagger).$$

The numbers $g_{iq}$ are real and dimensionless. Define $A_i=\sum_qg_{iq}(b_q^\dagger-b_q)$ and the polaron transformation $U=\sum_i|i\rangle\langle i|e^{A_i}$. Since $[b_q^\dagger,b_q]=-1$, we have $[A_i,b_q]=-g_{iq}$, a number, so higher commutators vanish and

$$e^{A_i}b_qe^{-A_i}=b_q-g_{iq}.$$

On site $i$, each mode then contributes

$$E(b^\dagger-g)(b-g)+Eg(b+b^\dagger-2g)=Eb^\dagger b-Eg^2.$$

The linear terms have cancelled. The relaxed site energies are $\varepsilon_i-\sum_qE_qg_{iq}^2$; we take them equal and use them as the zero of energy. The operators $A_1$ and $A_2$ commute, so the tunnelling term becomes $|1\rangle\langle2|e^{A_1}e^{-A_2}$, and

$$UHU^\dagger=\sum_qE_qb_q^\dagger b_q+V\left(|1\rangle\langle2|D+|2\rangle\langle1|D^\dagger\right),$$

$$D=\exp\Big[\sum_qd_q(b_q^\dagger-b_q)\Big],\qquad d_q=g_{1q}-g_{2q}.$$

No approximation has been made. The lattice now acts through $D$, which contains the relative shift alone. We define $S_q=d_q^2$ and $S=\sum_qS_q$, the Huang-Rhys factor of the transfer.

If both sites displace a mode equally, $D=1$ and there is no suppression, however large the relaxation. If instead each trap displaces its own local mode, with Huang-Rhys factor $S_{\rm site}$, then one mode relaxes back while the other is displaced, and $S=2S_{\rm site}$. Exact diagonalization of the original Hamiltonian with two modes, at $V$ equal to 0.01 of the phonon energy, confirms both cases. With $S_{\rm site}=1$ the lowest gap divided by $2V$ is 0.36786, close to $e^{-1}=0.36788$; for a common shift it is 1.00000.

## 2. The zero-point contribution

For one mode, use $e^{X+Y}=e^Xe^Ye^{-[X,Y]/2}$, valid when $[X,Y]$ is a number. With $X=db^\dagger$ and $Y=-db$, $[X,Y]=d^2$, so

$$D=e^{-d^2/2}e^{db^\dagger}e^{-db}.$$

Since $b|0\rangle=0$,

$$\langle m|D|0\rangle=e^{-S/2}\frac{d^m}{\sqrt{m!}},\qquad |\langle m|D|0\rangle|^2=e^{-S}\frac{S^m}{m!}.$$

At $T=0$ and for small $V$, first-order degenerate perturbation theory needs the states $|1,0\rangle$ and $|2,0\rangle$. Their matrix element is $Ve^{-S/2}$, their energies are $\pm Ve^{-S/2}$, and the gap is $2V_{\rm eff}$ with

$$V_{\rm eff}=Ve^{-S/2}.$$

For several modes the factors multiply and the $S_q$ add. The factor is the overlap of two displaced ground-state wavefunctions; its square, $e^{-S}$, is the zero-phonon share of the transition strength.

The strength itself is not destroyed. The probabilities above sum to one, with mean phonon number $S$. Once $S$ exceeds $\ln2$, most of the strength belongs to transitions that create phonons, which cannot conserve energy between level traps in a cold lattice.

Now the example: $S_{\rm site}=10$ for each trap, so $S=20$, with phonon energies from 40 to 80 meV centred on 60 meV. Over this band $S_q$ is distributed as a parabola that peaks at the centre and vanishes at both edges. Each trap relaxes by $10\times0.060=0.60$ eV. Then

$$V_{\rm eff}(0)=3\ {\rm meV}\times e^{-10}=3\ {\rm meV}\times4.54\times10^{-5}=136\ {\rm neV}.$$

The zero-phonon share of the strength is $2.1\times10^{-9}$. The mean energy in the phonon-assisted part is $20\times0.060=1.2$ eV, the cost of moving the electron while the lattice stands still.

## 3. The thermal contribution

In an occupied mode the diagonal element follows from

$$e^{-db}|n\rangle=\sum_{k=0}^n\frac{(-d)^k}{k!}\sqrt{\frac{n!}{(n-k)!}}\,|n-k\rangle.$$

Taking the product with the corresponding expansion of $\langle n|e^{db^\dagger}$ gives

$$D_{nn}=e^{-S/2}\sum_{k=0}^n\binom nk\frac{(-S)^k}{k!}=e^{-S/2}L_n(S),$$

where $L_n$ is a Laguerre polynomial. Let $z=e^{-E/kT}$, so that the Boltzmann weight is $(1-z)z^n$. Because $\sum_n\binom nkz^n=z^k/(1-z)^{k+1}$,

$$\langle D\rangle=e^{-S/2}\sum_k\frac{(-S)^k}{k!}\left(\frac z{1-z}\right)^k=e^{-S(\bar n+1/2)},\qquad\bar n=\frac z{1-z}.$$

With $2\bar n+1=\coth(E/2kT)$, the product over modes is

$$V_{\rm eff}(T)=V\exp\left[-\frac12\sum_qS_q\coth\frac{E_q}{2kT}\right].$$

When $kT\ll E_q$, the exponent tends to $-S/2$. When $kT\gg E_q$, it tends to $-\sum_qS_qkT/E_q$, so soft modes count heavily.

For the example band, the result is 135.5 neV at 77 K, 12.8 neV at 300 K and 1.49 neV at 400 K. At room temperature the zero-point factor is $4.5\times10^{-5}$ and the additional thermal factor is $12.8/136=0.094$. Zero-point displacement therefore does most of the suppression here.

## 4. When a mean amplitude is a real coupling

The thermal formula is an average of signed amplitudes. For a single sharp mode this matters. With $S=20$ and $V$ equal to 0.01 of the phonon energy, exact diagonalization gives these signed gaps of the first four doublets, relative to $2Ve^{-S/2}$:

$$1.000,\quad-19.000,\quad161.003,\quad-792.346.$$

They follow $L_n(20)$. The excited doublets tunnel faster than the ground doublet, and the mean is small because contributions of opposite sign cancel. Heating such a system does not give one slow oscillation at $2V_{\rm eff}/\hbar$.

To measure the spread we need the correlation function $G(t)=\langle D^\dagger(t)D\rangle$. For one mode set $\theta=\omega t$ and use $b(t)=be^{-i\theta}$. The product of exponentials has

$$X=-d(b^\dagger e^{i\theta}-be^{-i\theta}),\quad Y=d(b^\dagger-b),\quad\tfrac12[X,Y]=-iS\sin\theta.$$

The sum $X+Y$ is a displacement by $\alpha=d(1-e^{i\theta})$, with $|\alpha|^2=2S(1-\cos\theta)$. Its phase can be absorbed into $b$, so its thermal mean is that of Section 3 with $S$ replaced by $|\alpha|^2$. Hence

$$G(t)=\exp\{-S[(2\bar n+1)(1-\cos\theta)+i\sin\theta]\}$$

$$\phantom{G(t)}=e^{-S(2\bar n+1)}\exp\{S[(\bar n+1)e^{-i\theta}+\bar ne^{i\theta}]\}.$$

The time-independent part of $G$ is $\langle D_{nn}^2\rangle$. Expanding the last exponential, it comes from equal powers of $e^{-i\theta}$ and $e^{i\theta}$:

$$\langle D_{nn}^2\rangle=e^{-S(2\bar n+1)}\sum_k\frac{[S^2\bar n(\bar n+1)]^k}{(k!)^2}=e^{-S(2\bar n+1)}I_0\!\left(\frac S{\sinh(E/2kT)}\right).$$

Here $I_0$ is a modified Bessel function and $\bar n(\bar n+1)=1/[4\sinh^2(E/2kT)]$. Modes have independent occupations, so the squared relative spread of the diagonal coupling is

$$R^2=\prod_qI_0\!\left(\frac{S_q}{\sinh(E_q/2kT)}\right)-1.$$

If $N$ modes with different frequencies near $E/\hbar$ share a fixed $S$ equally, put $y=S/\sinh(E/2kT)$. Since $I_0(u)\approx1+u^2/4$ for small $u$, $R^2\approx y^2/4N$ once this is small. The spread of the diagonal element vanishes as $N^{-1/2}$. The frequencies must differ: $N$ modes of exactly equal frequency can be recombined into one coupled mode carrying the whole $S$ plus $N-1$ uncoupled ones, so their doublet gaps keep the one-mode spread for any $N$. Two identical traps with identical sharp local modes are such a case.

At 300 K the example gives $R=343$ for one mode, 0.93 for 100 modes and 0.079 for 10,000. A random draw of 500 thermal occupations of 4000 modes gave a mean coupling of 1.009 times the formula and a relative spread of 0.118, against a predicted 0.126. The thermal formula therefore describes traps coupled to many lattice modes, including a local vibration broadened into a band, provided the band is wide enough for the phonon correlations to decay long before the electron transfers. It does not describe an isolated sharp vibration.

## 5. The incoherent contribution

The mean $\langle D\rangle$ gives coherent tunnelling. The remainder $D-\langle D\rangle$ exchanges phonons and gives hopping. Let $\varepsilon$ be the electronic energy released in a hop. To second order in $V$, Fermi's golden rule is

$$k=\frac{2\pi}\hbar V^2\sum_{n,m}p_n|D_{mn}|^2\delta(E_m-E_n-\varepsilon),$$

with the persistent part removed; $n$ and $m$ now label states of the whole lattice. Writing the delta function as a time integral turns the sum into $G$:

$$k=\frac{V^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,e^{i\varepsilon t/\hbar}\,[G(t)-\langle D\rangle^2].$$

For a smooth band, $G(t)\to\langle D\rangle^2$ at long times. The integrand is analytic and decays, so we may replace $t$ by $t-i\hbar/2kT$. Then both phonon terms acquire the same weight,

$$(\bar n_q+1)e^{-E_q/2kT}=\bar n_qe^{E_q/2kT}=\frac1{2\sinh(E_q/2kT)},$$

and the bias phase acquires a factor $e^{\varepsilon/2kT}$. Thus

$$k=\frac{V^2}{\hbar^2}\langle D\rangle^2e^{\varepsilon/2kT}\int_{-\infty}^{\infty}dt\,\cos\frac{\varepsilon t}\hbar\,\left[e^{f(t)}-1\right],$$

$$f(t)=\sum_qS_q\frac{\cos\omega_qt}{\sinh(E_q/2kT)}.$$

When $f(0)\gg1$ and the band is wide enough that the recurrences of $f$ near multiples of the phonon period are much lower than $f(0)$, as in the example at 300 K, the neighbourhood of $t=0$ dominates; for a narrow band the recurrences supply most of the rate. At $\varepsilon=0$ the main exponent is then $-\sum_qS_q[\coth(E_q/2kT)-1/\sinh(E_q/2kT)]$. Using $\coth a-1/\sinh a=\tanh(a/2)$,

$$k\propto V^2\exp\left[-\sum_qS_q\tanh\frac{E_q}{4kT}\right],$$

apart from a more slowly varying prefactor. At high temperature the exponent becomes $-\lambda/4kT$, where $\lambda=\sum_qS_qE_q=1.2$ eV. This exponent has the form of thermal activation over a barrier of 0.30 eV and is approached once $kT$ is comparable to the phonon energies. The apparent barrier $-d\ln k/d(1/kT)$ stays lower, partly because the prefactor falls with temperature: in the example it peaks at about 0.25 eV between 700 and 900 K. Between 300 and 400 K the rates tabulated below correspond to an apparent barrier of about 0.21 eV.

The same phonons therefore have opposite effects on the two channels: heating reduces the trace-free amplitude and opens more phonon-assisted routes. For exact resonance, the coherent angular frequency $\Omega=2V_{\rm eff}/\hbar$ and the hopping rate are:

| $T$ (K) | $\Omega$ (1/s) | $k$ (1/s) |
|---:|---:|---:|
| 77 | $4.1\times10^8$ | $4.6\times10^2$ |
| 300 | $3.9\times10^7$ | $4.8\times10^6$ |
| 400 | $4.5\times10^6$ | $3.6\times10^7$ |

They are equal near 349 K. This marks the scale at which hopping competes with oscillation; it is not a sharp threshold for overdamping. Hopping relaxes the population difference at the rate $2k$, and the amplitude of the oscillation decays at a rate between $k$ and $2k$. At 300 K only about a quarter of the amplitude survives one period, and near 349 K practically none does. Well below this temperature the model permits coherent oscillation, provided the levels really are in resonance.

## 6. The contribution of an energy mismatch

For a dressed doublet with coupling $V_{\rm eff}$, which in the many-mode case is the thermal value of Section 3, let the site energies be $\pm\varepsilon/2$ and define $W=\sqrt{(2V_{\rm eff})^2+\varepsilon^2}$. The two-level Hamiltonian $h$ satisfies $h^2=W^2/4$, so

$$e^{-iht/\hbar}=\cos\frac{Wt}{2\hbar}-i\frac{2h}W\sin\frac{Wt}{2\hbar}.$$

Its off-diagonal element gives the transfer probability

$$P(t)=\frac{(2V_{\rm eff})^2}{(2V_{\rm eff})^2+\varepsilon^2}\sin^2\frac{Wt}{2\hbar}.$$

Dressing narrows the resonance as well as slowing the oscillation. For traps 1 nm apart along a local field of 1 MV/cm, the mismatch is 100 meV. At 300 K, $2V_{\rm eff}$ is only 25.6 neV, so the largest zero-phonon transfer is

$$\left(\frac{25.6\times10^{-9}}{0.100}\right)^2\approx6.6\times10^{-14}.$$

With the bare coupling in its place, the same bias would allow $6^2/(6^2+100^2)\approx0.0036$. A field of 0.26 V/cm already makes the mismatch equal to $2V_{\rm eff}$.

Hopping survives because phonons can take up the energy. With the 100 meV bias its downhill rate at 300 K is $2.9\times10^7$ 1/s, about six times the unbiased value. The factor $e^{\varepsilon/2kT}$ alone would give about 6.9; the cosine in the integral reduces it.

## 7. The contribution of a large bare coupling

The formula for $V_{\rm eff}$ is first order in $V$. A second-order process flips the site twice and returns to the starting site. It shifts both levels equally, by symmetry, and leaves the gap unchanged. The next correction to the gap comes from three flips, so its relative size is proportional to $V^2$.

Exact diagonalization at $T=0$, with one 60 meV mode and $S=20$ held fixed, gives a gap 1.00044 times the dressed value at $V=3$ meV and 1.0018 times at 6 meV. The excess grows fourfold, as expected. At $V=180$ meV the ratio is 4.1. There $V$ is three times the phonon energy, well outside the small-$V$ regime, and the first-order formula overstates the suppression.

## 8. Weighing the remaining contributions

Suppose the occupied trap softens its local mode to a fraction $r$ of its original frequency, with the shift of the minimum held fixed. In units where the unsoftened ground state is proportional to $e^{-x^2/2}$, the other is proportional to $e^{-r(x-a)^2/2}$, with $a^2=2S_{\rm site}$. Completing the square and normalizing gives the overlap per mode

$$\sqrt{\frac{2\sqrt r}{1+r}}\exp\left(-S_{\rm site}\frac r{1+r}\right).$$

For $r=0.8$ and two traps, $V_{\rm eff}$ at $T=0$ rises by a factor of 3.0. Other changes, each made alone, have these effects:

| Change | Factor in $V_{\rm eff}$ |
|---|---:|
| extra modes near 10 meV, total $S=0.5$, 300 K | 0.27 |
| traps 0.1 nm closer | 1.8 |
| $S$ doubled to 40, 300 K | $4.3\times10^{-6}$ |

The distance factor assumes an electronic amplitude decaying as $e^{-\kappa x}$, with $\kappa=\sqrt{2m^*U}/\hbar=5.73$ nm$^{-1}$ for a mass $m^*$ of 0.5 electron masses and a depth $U=2.5$ eV. Over 1 nm this decay is $3.3\times10^{-3}$, so a prefactor of order 1 eV makes $V=3$ meV reasonable. For point-like traps in three dimensions the amplitude carries an extra factor $1/x$, which raises the distance factor from 1.8 to about 2.0.

The soft-mode entry is a coupling only if this extra $S$ is spread over many modes; for one sharp 10 meV mode, 0.27 is a mean of signed amplitudes with $R\approx1.6$. The entry also points to a limit. If the coupling extends continuously to zero energy with density $S(E)\propto E^p$, the thermal exponent contains $\int dE\,E^{p-1}$ near zero. It converges for $p>0$. For $p\le0$ it diverges, and this formula gives zero coupling at any $T>0$. The divergence comes from modes slower than the tunnelling itself, which cannot follow the electron, so the formula does not apply to them. For one mode with $E=0.02V$, $S=4$ and $kT=0.1V$ it gives $V_{\rm eff}/V\approx2\times10^{-9}$, yet the exact population oscillates at nearly the bare frequency with about 99% amplitude.

## 9. Beside real oxide traps

The example uses rough parameters for electron traps in amorphous SiO$_2$. Its relaxation energy of 0.6 eV per trap is an assumed value, and the result is very sensitive to it. Doubling it at fixed phonon energies lowers $V_{\rm eff}$ at 300 K from 12.8 neV to $5.5\times10^{-5}$ neV. The band also contains no phonons below 40 meV, unlike a real solid. Adding a low-energy band with $S(E)\propto Ee^{-E/5\,{\rm meV}}$ and total $S=0.5$ lowers $\Omega$ at 300 K to $2.9\times10^6$ 1/s, below the hopping rate of $4.5\times10^6$ 1/s, and raises $k$ at 77 K to about $8\times10^3$ 1/s. Real devices also break the assumption of exact resonance: disorder and local fields shift trap levels by far more than a few tens of neV, and the 1 MV/cm case shows the consequence. For such pairs the model points to phonon-assisted hopping as the means of transfer, even at temperatures where a perfectly matched pair could oscillate. The numerical values are collected in the output below.

## Numbers as computed

```
bare coupling V: 3.00 meV
Huang-Rhys factor per trap: 10.0; relative total S: 20.0
phonon band: 40 to 80 meV, centre 60 meV
relaxation energy per trap: 0.60 eV
total relaxation energy of transfer: 1.20 eV
T=0 overlap exp(-S/2): 4.5400e-05
T=0 V_eff: 136.20 neV
T=0 zero-phonon share of strength: 2.061e-09
T=0 mean number of phonons in D|0>: 20.000
T=77 K: overlap 4.5158e-05, V_eff 135.5 neV
T=77 K: coherent angular frequency 4.116e+08 1/s, hopping 4.635e+02 1/s
T=300 K: overlap 4.2726e-06, V_eff 12.82 neV
T=300 K: coherent angular frequency 3.895e+07 1/s, hopping 4.784e+06 1/s
T=400 K: overlap 4.9693e-07, V_eff 1.491 neV
T=400 K: coherent angular frequency 4.530e+06 1/s, hopping 3.648e+07 1/s
300 K coherent period at exact resonance: 161.3 ns
temperature where frequency equals hopping rate: 348.6 K
two local modes, S=1 each: exact gap/(2V) 0.36786
common shift only: exact gap/(2V) 1.00000
one mode, doublet n=0: signed gap / (2V exp(-S/2)) 1.000
one mode, doublet n=1: signed gap / (2V exp(-S/2)) -19.000
one mode, doublet n=2: signed gap / (2V exp(-S/2)) 161.003
one mode, doublet n=3: signed gap / (2V exp(-S/2)) -792.346
one 60 meV mode, 300 K: mean D 5.145e-06, rms diagonal D 1.762e-03
1 modes, 300 K: relative spread of coupling 342.6
100 modes, 300 K: relative spread of coupling 0.9303
10000 modes, 300 K: relative spread of coupling 0.07918
4000 modes, 500 random samples: mean/formula 1.0090, spread 0.1176
4000 modes: predicted spread 0.1255
exact/dressed T=0 gap at V=3 meV: 1.000442
exact/dressed T=0 gap at V=6 meV: 1.001769
exact/dressed T=0 gap at V=180 meV: 4.142
trap distance: 1.0 nm; field: 1.0 MV/cm
bias for field along the pair: 100.0 meV
largest coherent transfer with this bias, 300 K: 6.57e-14
field giving bias 2V_eff at 300 K: 0.256 V/cm
downhill hopping with this bias, 300 K: 2.939e+07 1/s
occupied-mode frequency ratio 0.8: T=0 V_eff changes by factor 3.019
extra soft mode S=0.5, 10 meV, 300 K: V_eff factor 0.270
doubled S, 300 K: V_eff 5.476e-05 neV
barrier estimate: mass 0.5 m_e, depth 2.5 eV, decay 5.73 1/nm
V decay factor over the distance: 3.25e-03
V factor for 0.1 nm closer traps: 1.77
```
